**Uniform polar angle against isotropic directions**

The program compares recoil directions whose polar angle θ is uniform on [0, π] with isotropic ones, for which μ = cos θ is uniform on [−1, 1]. The mean of μ² is 1/2 in the first case and 1/3 in the second. Isotropic directions are made independently, by normalising vectors of three normal random numbers. The program asserts the moments, the density ratio 2/(π sin θ), the polar-cap fractions, the tilted-axis formula and the repair by weights, all against sampled directions. It also asserts the straggling formulas against explicit three-dimensional end points, and the recoil kinematics against explicit two-body velocities. For straight 10 nm tracks the output shows an rms depth displacement of 7.07 nm with uniform θ and 5.77 nm with isotropic launches. With rough range spreads included, the values are 8.28 nm and 7.06 nm. The output also gives the share of recoils ending above the surface in a model with normal range spreads, which is not a reliable estimate of so rare an event. For the crystal rows it only counts directions within a chosen 5° of a low-index row, and no channelling is computed. For an arsenic beam it gives the angle at which a 5 keV primary recoil leaves an undeflected 50 keV ion.

## Numerical check

```python
"""
Result under test: a polar angle theta drawn uniformly on [0, pi] does not give
isotropic directions. Its density per solid angle is 2/(pi sin(theta)) times the
isotropic one, and the mean of cos(theta)^2 is 1/2 instead of 1/3.

Symbols: mu = cos(theta), the direction cosine along the polar axis z;
'isotropic' = normalised vectors of three independent normal numbers;
'faulty' = theta uniform on [0, pi], azimuth uniform on [0, 2 pi];
'cured' = mu uniform on [-1, 1], azimuth uniform on [0, 2 pi].
Lengths are in nm, energies in keV, masses in atomic mass units.
Sampled means must agree with expected values within five standard errors.
"""
import itertools
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.stats import norm, ks_2samp

rng = np.random.default_rng(20417)
N = 1_000_000


def agrees(samples, expected):
    """True if the sample mean lies within five standard errors of expected."""
    error = np.std(samples) / np.sqrt(len(samples))
    return abs(np.mean(samples) - expected) < 5 * error


def vectors(mu, azimuth):
    s = np.sqrt(np.maximum(0.0, 1 - mu**2))
    return np.column_stack((s*np.cos(azimuth), s*np.sin(azimuth), mu))


isotropic = rng.normal(size=(N, 3))
isotropic /= np.linalg.norm(isotropic, axis=1)[:, None]
theta_faulty = np.pi * rng.random(N)
faulty = vectors(np.cos(theta_faulty), 2*np.pi*rng.random(N))
cured = vectors(1 - 2*rng.random(N), 2*np.pi*rng.random(N))

# Moments: symbolic integrals against sampled directions
t = sp.symbols("t", real=True)
moment_iso = {k: float(sp.integrate(sp.cos(t)**k*sp.sin(t)/2, (t, 0, sp.pi)))
              for k in (1, 2, 4)}
moment_bad = {k: float(sp.integrate(sp.cos(t)**k/sp.pi, (t, 0, sp.pi)))
              for k in (1, 2, 4)}
assert abs(moment_iso[2] - 1/3) < 1e-12
assert abs(moment_bad[2] - 1/2) < 1e-12
for k in (1, 2, 4):
    assert agrees(isotropic[:, 2]**k, moment_iso[k])
    assert agrees(cured[:, 2]**k, moment_iso[k])
    assert agrees(faulty[:, 2]**k, moment_bad[k])
for axis in (0, 1):
    assert agrees(faulty[:, axis]**2, 1/4)
    assert agrees(cured[:, axis]**2, 1/3)

# Whole distribution of the axial cosine, not only its moments
n_ks = 100_000
p_cured = ks_2samp(cured[:n_ks, 2], isotropic[:n_ks, 2], method="asymp").pvalue
p_bad = ks_2samp(faulty[:n_ks, 2], isotropic[:n_ks, 2], method="asymp").pvalue
assert p_cured > 1e-5 and p_bad < 1e-10

# Weights that repair averages over faulty samples
assert agrees(np.pi/2*np.sin(theta_faulty)*faulty[:, 2]**2, 1/3)
assert agrees(np.pi/2*np.sin(theta_faulty)*faulty[:, 2]**4, 1/5)


# Density ratio from counts in narrow rings
def density_ratio(angle):
    return 2/(np.pi*np.sin(angle))


theta_iso = np.arccos(np.clip(isotropic[:, 2], -1, 1))
for degrees in (20, 50, 90):
    low, high = np.radians([degrees - 1, degrees + 1])
    count_bad = np.sum((theta_faulty > low) & (theta_faulty < high))
    count_iso = np.sum((theta_iso > low) & (theta_iso < high))
    relative_error = np.sqrt(1/count_bad + 1/count_iso)
    measured = count_bad/count_iso
    expected = density_ratio(np.radians(degrees))
    assert abs(measured/expected - 1) < 5*relative_error
crossover = np.arcsin(2/np.pi)

# Polar caps
cap = np.radians(5.0)
cap_iso, cap_bad = 1 - np.cos(cap), 2*cap/np.pi
assert agrees(np.abs(isotropic[:, 2]) > np.cos(cap), cap_iso)
assert agrees(np.abs(faulty[:, 2]) > np.cos(cap), cap_bad)

# Tilted test axes, and a direction set that passes the second-moment test
for beta in np.radians([7, 30, 60]):
    tilted = np.array([np.sin(beta), 0, np.cos(beta)])
    assert agrees((faulty @ tilted)**2, (1 + np.cos(beta)**2)/4)
diagonal = np.ones(3)/np.sqrt(3)
assert agrees((faulty @ diagonal)**2, 1/3)
blind_angle = np.arccos(diagonal[2])
six = np.vstack((np.eye(3), -np.eye(3)))
six_second, six_fourth = np.mean(six[:, 2]**2), np.mean(six[:, 2]**4)
assert abs(six_second - 1/3) < 1e-12 and abs(six_fourth - 1/5) > 0.1

# Launches at which the expected shift equals five standard errors
variance_iso = moment_iso[4] - moment_iso[2]**2
shift = moment_bad[2] - moment_iso[2]
launches = 25*variance_iso/shift**2
n_group = int(round(launches))
groups = isotropic[:(N//n_group)*n_group, 2].reshape(-1, n_group)
spread_of_means = np.std(np.mean(groups**2, axis=1))
assert abs(5*spread_of_means/shift - 1) < 0.05  # sampling error is near 0.6 %

# Straight tracks of fixed length
path, depth_gain = 10.0, 9.0
rms_iso = path*np.sqrt(moment_iso[2])
rms_bad = path*np.sqrt(moment_bad[2])
rms_bad_x = path*np.sqrt((1 - moment_bad[2])/2)
deep_iso = (1 - depth_gain/path)/2
deep_bad = np.arccos(depth_gain/path)/np.pi
assert agrees(path*isotropic[:, 2] > depth_gain, deep_iso)
assert agrees(path*faulty[:, 2] > depth_gain, deep_bad)

# Range straggling: spread along the launch direction and across it
sigma_long, sigma_side = 5.0, 3.5


def endpoints(directions):
    length = rng.normal(path, sigma_long, N)
    kick = rng.normal(0, sigma_side, (N, 3))
    kick -= np.sum(kick*directions, axis=1)[:, None]*directions
    return length[:, None]*directions + kick


def mean_square(c):
    return c*(path**2 + sigma_long**2) + (1 - c)*sigma_side**2


def fraction_beyond(distance, density):
    def integrand(angle):
        m = np.cos(angle)
        width = np.sqrt((sigma_long*m)**2 + (sigma_side*np.sin(angle))**2)
        return density(angle)*norm.sf((distance - path*m)/width)
    return quad(integrand, 0, np.pi, epsabs=1e-13, epsrel=1e-8, limit=200)[0]


def density_iso(angle):
    return np.sin(angle)/2


def density_bad(angle):
    return 1/np.pi


end_iso, end_bad = endpoints(isotropic), endpoints(faulty)
assert agrees(end_iso[:, 2]**2, mean_square(1/3))
assert agrees(end_bad[:, 2]**2, mean_square(1/2))
assert agrees(end_bad[:, 0]**2, mean_square(1/4))
smeared_iso = fraction_beyond(depth_gain, density_iso)
smeared_bad = fraction_beyond(depth_gain, density_bad)
assert agrees(end_iso[:, 2] > depth_gain, smeared_iso)
assert agrees(end_bad[:, 2] > depth_gain, smeared_bad)
assert smeared_bad/smeared_iso < deep_bad/deep_iso
launch_depth = 30.0
escaped = fraction_beyond(launch_depth, density_iso)

# Crystal order: cones about all <001>, <110> and <111> directions
axes = []
for v in itertools.product((-1, 0, 1), repeat=3):
    if v > (0, 0, 0):
        axes.append(np.array(v)/np.linalg.norm(v))
axes = np.array(axes)
overlaps = np.abs(axes @ axes.T) - np.eye(len(axes))
assert len(axes) == 13 and np.max(overlaps) < np.cos(2*cap)
near_iso = np.zeros(N, dtype=bool)
near_bad = np.zeros(N, dtype=bool)
for a in axes:
    near_iso |= np.abs(isotropic @ a) > np.cos(cap)
    near_bad |= np.abs(faulty @ a) > np.cos(cap)
aligned_iso = len(axes)*cap_iso
assert agrees(near_iso, aligned_iso)

# Two-body kinematics: ion moves along z, target atom initially at rest
mass_ion, mass_atom = 74.92, 28.09
energy_ion, energy_recoil = 50.0, 5.0
speed_ion = np.sqrt(2*energy_ion/mass_ion)
speed_cm = mass_ion*speed_ion/(mass_ion + mass_atom)
recoil_velocity = speed_cm*(isotropic + np.array([0, 0, 1]))
recoil_speed = np.linalg.norm(recoil_velocity, axis=1)
recoil_cosine = recoil_velocity[:, 2]/recoil_speed
transfer = mass_atom*recoil_speed**2/2
transfer_max = 4*mass_ion*mass_atom/(mass_ion + mass_atom)**2*energy_ion
assert np.allclose(recoil_cosine**2, transfer/transfer_max, atol=1e-9)
assert agrees(recoil_cosine**2, 1/2)
assert agrees(recoil_cosine, 2/3)
assert np.min(recoil_cosine) >= 0
for part in (0.2, 0.7):
    assert agrees(transfer < part*transfer_max, part)
primary_cos2 = energy_recoil/transfer_max
primary_angle = np.degrees(np.arccos(np.sqrt(primary_cos2)))

print("DIRECTIONS (no unit unless stated)")
print(f"sampled directions per sampler: {N}")
print(f"mean mu^2, isotropic, integral: {moment_iso[2]:.4f}")
print(f"mean mu^2, isotropic, sampled: {np.mean(isotropic[:, 2]**2):.4f}")
print(f"mean mu^2, faulty, integral: {moment_bad[2]:.4f}")
print(f"mean mu^2, faulty, sampled: {np.mean(faulty[:, 2]**2):.4f}")
print(f"mean mu^2, cured, sampled: {np.mean(cured[:, 2]**2):.4f}")
print(f"mean x-cosine^2, faulty, sampled: {np.mean(faulty[:, 0]**2):.4f}")
print(f"mean mu^4, isotropic: {moment_iso[4]:.4f}")
print(f"mean mu^4, faulty: {moment_bad[4]:.4f}")
print(f"density ratio at 20 deg: {density_ratio(np.radians(20)):.3f}")
print(f"density ratio at 90 deg: {density_ratio(np.pi/2):.3f}")
print(f"density ratio is 1 at: {np.degrees(crossover):.2f} deg")
print(f"cap half-angle: {np.degrees(cap):.1f} deg")
print(f"share in both caps, isotropic: {100*cap_iso:.3f} %")
print(f"share in both caps, faulty: {100*cap_bad:.3f} %")
print(f"cap excess factor: {cap_bad/cap_iso:.2f}")
print(f"tilt at which the mean square hides the fault: {np.degrees(blind_angle):.2f} deg")
print(f"six cube directions, mean mu^2: {six_second:.4f}")
print(f"six cube directions, mean mu^4: {six_fourth:.4f}")
print(f"launches for an expected shift of five errors: {launches:.1f}")
print("SILICON RECOILS, STRAIGHT TRACKS")
print(f"recoil energy: {energy_recoil:.1f} keV")
print(f"rough path length: {path:.1f} nm")
print(f"rms depth displacement, isotropic: {rms_iso:.2f} nm")
print(f"rms depth displacement, faulty: {rms_bad:.2f} nm")
print(f"rms x displacement, faulty: {rms_bad_x:.2f} nm")
print(f"chosen depth gain: {depth_gain:.1f} nm")
print(f"share ending deeper, isotropic: {100*deep_iso:.2f} %")
print(f"share ending deeper, faulty: {100*deep_bad:.2f} %")
print("NEGLECTED EFFECTS")
print(f"rough spread along launch: {sigma_long:.1f} nm")
print(f"rough spread per side axis: {sigma_side:.1f} nm")
print(f"rms depth with spread, isotropic: {np.sqrt(mean_square(1/3)):.2f} nm")
print(f"rms depth with spread, faulty: {np.sqrt(mean_square(1/2)):.2f} nm")
print(f"rms x with spread, faulty: {np.sqrt(mean_square(1/4)):.2f} nm")
print(f"share deeper with spread, isotropic: {100*smeared_iso:.2f} %")
print(f"share deeper with spread, faulty: {100*smeared_bad:.2f} %")
print(f"launch depth: {launch_depth:.1f} nm")
print(f"share above surface in normal model, isotropic: {escaped:.1e}")
print(f"share near low-index rows, isotropic: {100*aligned_iso:.2f} %")
print(f"share near low-index rows, faulty: {100*np.mean(near_bad):.1f} %")
print(f"arsenic ion energy: {energy_ion:.1f} keV")
print(f"ion and atom masses: {mass_ion:.2f}, {mass_atom:.2f} u")
print(f"largest energy transfer: {transfer_max:.2f} keV")
print(f"primary recoil cosine^2 to beam: {primary_cos2:.4f}")
print(f"primary recoil angle to beam: {primary_angle:.1f} deg")
print("ISOTROPIC CENTRE-OF-MASS SCATTERING")
print(f"mean recoil cosine^2, sampled: {np.mean(recoil_cosine**2):.4f}")
print(f"mean recoil cosine, sampled: {np.mean(recoil_cosine):.4f}")
print("every check passed")
```

Printed output:

```
DIRECTIONS (no unit unless stated)
sampled directions per sampler: 1000000
mean mu^2, isotropic, integral: 0.3333
mean mu^2, isotropic, sampled: 0.3338
mean mu^2, faulty, integral: 0.5000
mean mu^2, faulty, sampled: 0.4997
mean mu^2, cured, sampled: 0.3334
mean x-cosine^2, faulty, sampled: 0.2503
mean mu^4, isotropic: 0.2000
mean mu^4, faulty: 0.3750
density ratio at 20 deg: 1.861
density ratio at 90 deg: 0.637
density ratio is 1 at: 39.54 deg
cap half-angle: 5.0 deg
share in both caps, isotropic: 0.381 %
share in both caps, faulty: 5.556 %
cap excess factor: 14.60
tilt at which the mean square hides the fault: 54.74 deg
six cube directions, mean mu^2: 0.3333
six cube directions, mean mu^4: 0.3333
launches for an expected shift of five errors: 80.0
SILICON RECOILS, STRAIGHT TRACKS
recoil energy: 5.0 keV
rough path length: 10.0 nm
rms depth displacement, isotropic: 5.77 nm
rms depth displacement, faulty: 7.07 nm
rms x displacement, faulty: 5.00 nm
chosen depth gain: 9.0 nm
share ending deeper, isotropic: 5.00 %
share ending deeper, faulty: 14.36 %
NEGLECTED EFFECTS
rough spread along launch: 5.0 nm
rough spread per side axis: 3.5 nm
rms depth with spread, isotropic: 7.06 nm
rms depth with spread, faulty: 8.28 nm
rms x with spread, faulty: 6.36 nm
share deeper with spread, isotropic: 10.47 %
share deeper with spread, faulty: 15.34 %
launch depth: 30.0 nm
share above surface in normal model, isotropic: 8.5e-07
share near low-index rows, isotropic: 4.95 %
share near low-index rows, faulty: 9.1 %
arsenic ion energy: 50.0 keV
ion and atom masses: 74.92, 28.09 u
largest energy transfer: 39.67 keV
primary recoil cosine^2 to beam: 0.1261
primary recoil angle to beam: 69.2 deg
ISOTROPIC CENTRE-OF-MASS SCATTERING
mean recoil cosine^2, sampled: 0.4999
mean recoil cosine, sampled: 0.6665
every check passed
```
